# Inertial speed of an undamped bonding front in vacuum

A flexible wafer closes onto a rigid flat one across a mean gap $H$, with no gas between them. The adhesion energy $W$, the bending stiffness $D$ and the mass per area $m$ of the flexible wafer then fix the speed of the steady bonding front:

$$V=\frac{(2WD)^{1/4}}{(mH)^{1/2}} .$$

The derivation has three parts: the equation of motion of the free plate, the energy condition at the moving front, and the steady profile that satisfies both. An energy balance then shows that the whole adhesion energy leaves the front as a flexural wave travelling ahead of it.

## Premises and conventions

1. The lower wafer is rigid, flat and at rest. The upper wafer is a uniform, isotropic, linearly elastic plate of thickness $d$, Young's modulus $E$, Poisson ratio $\nu$ and density $\rho$, so $m=\rho d$.
2. The front is a straight line along $y$. The gap $h(x,t)\ge 0$ depends on $x$ and time, and all energies and powers are taken per unit width along $y$ unless they are called densities.
3. Slopes are small and the bending wavelength is long compared with $d$. Shear deformation, rotary inertia and in-plane tension are left out.
4. There is no gas, no weight or other external load, and no dissipation in the plate or at the front.
5. The bonded region is $x<s(t)$, where $h=0$. The front advances towards $+x$, so $\dot s>0$.
6. $W$ is the energy released per area of interface bonded. The attraction has zero range and bonding takes place at the advancing edge. A line ahead of the front that touches without force does not bond.
7. The steady state has a finite spatial mean gap $H$ on the long free part of the plate ahead of the front.

Subscripts $x$ and $t$ denote partial derivatives.

## Step 1: the free plate

Let $z$ be the height measured from the middle plane of the plate. Bending gives the strain $\varepsilon_{xx}=-z\,h_{xx}$. The strain along $y$ vanishes because the shape does not depend on $y$, and the stress through the thickness vanishes because the plate is thin. Hooke's law then gives

$$\sigma_{xx}=\frac{E}{1-\nu^2}\,\varepsilon_{xx}.$$

The elastic energy per area is the integral of $\tfrac12\sigma_{xx}\varepsilon_{xx}$ over the thickness:

$$\frac12\,\frac{E}{1-\nu^2}\,h_{xx}^2\int_{-d/2}^{d/2}z^2\,dz=\frac D2\,h_{xx}^2,
\qquad D=\frac{E d^3}{12(1-\nu^2)} .$$

The kinetic energy per area is $\tfrac12 m h_t^2$. The action of the free part is therefore

$$S=\iint\left(\frac m2 h_t^2-\frac D2 h_{xx}^2\right)dx\,dt .$$

Vary $h$ by a function $\delta h$ that vanishes, with its derivatives, at the edges of the integration region. One integration by parts in time and two in space give

$$\delta S=-\iint\left(m h_{tt}+D h_{xxxx}\right)\delta h\,dx\,dt .$$

Since $\delta h$ is arbitrary inside the region, the free plate obeys

$$m h_{tt}+D h_{xxxx}=0 .$$

## Step 2: the condition at the moving front

The plate is continuous, so $h(s,t)=0$. Its slope is also continuous, because a kink would cost infinite bending energy. Hence $h_x(s,t)=0$ as well.

Both conditions hold at all times while $s$ moves. Their total time derivatives give

$$h_t+\dot s\,h_x=0\;\Rightarrow\;h_t=0,
\qquad
h_{xt}+\dot s\,h_{xx}=0\;\Rightarrow\;h_{xt}=-\dot s\,h_{xx}
\qquad (x=s^+).$$

Now take the mechanical energy between the front and a fixed station $x=L$ ahead of it:

$$U=\int_{s(t)}^{L}\left(\frac m2 h_t^2+\frac D2 h_{xx}^2\right)dx .$$

The lower limit moves. With $h_t=0$ there, differentiation gives

$$\dot U=-\dot s\,\frac D2 h_{xx}^2\Big|_{s}+\int_s^L\left(m h_t h_{tt}+D h_{xx}h_{xxt}\right)dx .$$

Integrate the last term by parts twice:

$$\int_s^L D h_{xx}h_{xxt}\,dx=\Big[D h_{xx}h_{xt}-D h_{xxx}h_t\Big]_s^L+\int_s^L D h_{xxxx}h_t\,dx .$$

The remaining integrals combine to $\int h_t\,(m h_{tt}+D h_{xxxx})\,dx$, which vanishes by the equation of motion. At the front, the bracket contributes $-D h_{xx}h_{xt}=+\dot s\,D h_{xx}^2$. At $L$ it contributes $-P(L)$, with the energy flux towards $+x$ defined as

$$P=D h_{xxx}h_t-D h_{xx}h_{xt}.$$

Collecting the terms gives

$$\dot U=\dot s\,\frac D2 h_{xx}^2\Big|_{s}-P(L).$$

Without dissipation, the mechanical energy grows by the adhesion energy released and falls by the energy that leaves through $L$:

$$\dot U=W\dot s-P(L).$$

Comparison of the two expressions, with $\dot s\neq0$, yields

$$\frac D2\,h_{xx}^2\Big|_{s^+}=W .$$

The curvature at the front is not negative, because $h$ and $h_x$ vanish there and $h\ge0$ ahead. Thus

$$h_{xx}(s^+)=\sqrt{\frac{2W}{D}} .$$

The mass $m$ does not appear in this condition: the plate has zero velocity at the contact line, so no kinetic energy is stored there.

## Step 3: the steady profile

For a steady front, put $s=Vt$ and $h(x,t)=h(\xi)$ with $\xi=x-Vt$. Then $h_{tt}=V^2h''$ and $h_{xxxx}=h''''$, where primes denote derivatives with respect to $\xi$. The equation of motion becomes

$$D h''''+mV^2h''=0 .$$

Define

$$k=V\sqrt{\frac mD},\qquad\text{so that}\qquad h''''+k^2h''=0 .$$

The general solution is

$$h=a+b\,\xi+c\cos k\xi+g\sin k\xi .$$

The four constants follow from the premises:

- $h(0)=0$ gives $c=-a$.
- $h'(0)=0$ gives $b=-kg$.
- A finite mean gap over a long free plate excludes linear growth, so $b=0$ and therefore $g=0$.
- The mean of the remaining function is $a$, so $a=H$.

The steady profile is

$$h(\xi)=H\,(1-\cos k\xi),\qquad \xi>0 .$$

It satisfies $0\le h\le 2H$, so the plate does not penetrate the lower wafer. It touches that wafer at $k\xi=2\pi n$ with $n=1,2,\dots$. At these lines $h'=0$, and hence $h_t=-Vh'=0$: the plate arrives without impact. The profile obeys the load-free equation there too, so no contact force acts. By premise 6 these lines do not bond.

## Step 4: the speed

The profile has the curvature $h''(0)=Hk^2$ at the front. The front condition requires

$$Hk^2=\sqrt{\frac{2W}{D}} .$$

Inserting $k^2=mV^2/D$ gives

$$\frac{HmV^2}{D}=\sqrt{\frac{2W}{D}}
\quad\Rightarrow\quad
V^2=\frac{\sqrt{2WD}}{mH}.$$

The positive root belongs to a closing front:

$$\boxed{V=\frac{(2WD)^{1/4}}{(mH)^{1/2}}}$$

The wavelength follows from the front condition without the mass:

$$\lambda=\frac{2\pi}{k}=2\pi\sqrt H\left(\frac{D}{2W}\right)^{1/4}.$$

## Where the adhesion energy goes

Write $\theta=k(x-Vt)$. The derivatives of the profile are

$$h_t=-HVk\sin\theta,\quad h_{xx}=Hk^2\cos\theta,\quad h_{xxx}=-Hk^3\sin\theta,\quad h_{xt}=-HVk^2\cos\theta .$$

Using $mV^2=Dk^2$, the energy per area of the free plate is

$$e=\frac m2H^2V^2k^2\sin^2\theta+\frac D2H^2k^4\cos^2\theta=\frac D2H^2k^4=W .$$

The last equality is the front condition. The energy density is therefore uniform, although its kinetic and elastic parts alternate in space.

The flux through a fixed station is

$$P=DH^2Vk^4\left(\sin^2\theta+\cos^2\theta\right)=2VW .$$

A station that moves with the front sweeps up energy at the rate $Ve=VW$. The net power that crosses it in the forward direction is

$$P-Ve=2VW-VW=VW .$$

This equals the power $VW$ released by bonding. All the adhesion energy is thus radiated ahead.

The dispersion relation leads to the same direction of transport. A wave $\cos(kx-\omega t)$ in the free plate has $\omega=k^2\sqrt{D/m}$, hence

$$\frac{\omega}{k}=k\sqrt{\frac Dm}=V,\qquad
\frac{d\omega}{dk}=2k\sqrt{\frac Dm}=2V .$$

The crests keep pace with the front, while the energy moves at twice its speed.

## Dependence on wafer and gap

With $m=\rho d$ and the expression for $D$, the result becomes

$$V=\left[\frac{W E\,d}{6(1-\nu^2)\,\rho^2H^2}\right]^{1/4}.$$

At fixed material constants, $V$ scales as $W^{1/4}$, $d^{1/4}$ and $H^{-1/2}$. A fourfold mean gap halves the speed, whereas the adhesion energy must rise sixteenfold to double it.

### Two identical flexible wafers

Let both wafers bend as mirror images, each by $h/2$. Their summed kinetic and elastic energies per area are

$$2\cdot\frac m2\left(\frac{h_t}{2}\right)^2=\frac12\,\frac m2\,h_t^2,\qquad
2\cdot\frac D2\left(\frac{h_{xx}}{2}\right)^2=\frac12\,\frac D2\,h_{xx}^2 .$$

The gap thus behaves like that of one plate with $m/2$ and $D/2$ in place of $m$ and $D$. Substitution gives

$$V_{\text{two}}=\frac{(WD)^{1/4}}{(mH/2)^{1/2}}=2^{1/4}\,V ,$$

where $H$ is still the full mean gap between the two surfaces.

## Numerical illustration

Take one flexible model compound-semiconductor wafer of thickness 350 µm above a rigid flat wafer. The adhesion energy is 0.5 J/m² and the mean gap is 30 µm. The assumed material parameters are a Young's modulus of 90 GPa, a Poisson ratio of 0.3 and a density of 5000 kg/m³. The results below belong to this model.

The two plate constants are

- $D=Ed^3/[12(1-\nu^2)]$ = 0.353 J,
- $m=\rho d$ = 1.75 kg/m².

The formulas for the front and its wave then give:

| Quantity | Expression | Value |
|---|---|---|
| Front speed | $V=(2WD)^{1/4}/(mH)^{1/2}$ | 106 m/s |
| Wavelength | $\lambda=2\pi/k$ | 26.5 mm |
| Frequency at a fixed station | $V/\lambda$ | 4.01 kHz |
| Radiated power per width | $VW$ | 53.2 W/m |
| Largest slope | $kH$ | 0.00710 |
| Thickness times wavenumber | $kd$ | 0.0829 |

The last two entries are both below one tenth, in line with the small slopes and long wavelength of premise 3. For this model wafer, the undamped front in vacuum advances at **106 m/s**.